# Solution key: a wafer bent beyond bifurcation

## Question

A thinned GaAs wafer of diameter 150 mm and thickness $h$ = 100 µm carries plated gold on one face. The wafer is modelled as an isotropic elastic plate with an assumed Young's modulus $E$ = 85 GPa and an assumed Poisson ratio $\nu$ = 0.3. The gold has an assumed thickness $h_f$ = 3 µm and an assumed uniform, isotropic tensile stress $\sigma_f$ = 50 MPa. Find the two principal curvatures at equilibrium.

**Premises and conventions.**

- The radius is $R$, the edge is free, and gravity and supports are left out.
- The deflection is $w=\tfrac12(k_x x^2+k_y y^2)$ with uniform curvatures, small slopes and the labels $k_x\ge k_y$.
- The film lies on the face $z=+h/2$, with $z$ measured from the mid-plane along positive $w$. It exerts a constant force per length $f=\sigma_f h_f$ at that face and adds no stiffness. A tensile film then gives positive curvature.
- The bending stiffness and the film moment per length are

$$D=\frac{Eh^3}{12(1-\nu^2)},\qquad M=\frac{fh}{2}.$$

- The symbol $k_0$ denotes the curvature of linear plate theory (Stoney's formula) for the same film force. It measures the load and is not the actual curvature of the strongly bent wafer.

In linear theory both curvatures equal $k_0$, and moment balance reads $D(1+\nu)k_0=M$. Hence

$$k_0=\frac{M}{D(1+\nu)}=\frac{6f(1-\nu)}{Eh^2}. \tag{1}$$

For the model wafer, $k_0$ = 0.741 m$^{-1}$.

## Attempt A: wrong

**This attempt contains an error, and its answer is wrong.**

- **A1.** Equation (1) gives the linear curvature $k_0$ = 0.741 m$^{-1}$.
- **A2.** Far beyond bifurcation the wafer approaches a cylinder, so $k_y$ is set to zero.
- **A3.** The film force has not changed, so the remaining curvature keeps the value it had in linear theory: $k_x=k_0$.
- **A4.** Wrong answer: $k_x$ = 0.741 m$^{-1}$ and $k_y=0$.

## The symptom

A cylinder has zero Gaussian curvature, so it can form without non-uniform stretching of the mid-plane. Apart from a constant, its energy per area is

$$u_{\rm cyl}(k_x)=\tfrac12Dk_x^2-Mk_x. \tag{2}$$

At equilibrium a small change of $k_x$ must leave the energy unchanged to first order. With $M=D(1+\nu)k_0$ from (1), the answer of attempt A gives instead

$$\left.\frac{du_{\rm cyl}}{dk_x}\right|_{k_x=k_0}=Dk_0-D(1+\nu)k_0=-\nu Dk_0. \tag{3}$$

For $\nu>0$ this slope is negative, so the wafer lowers its energy by bending further. The unbalanced moment per length is 0.00173 N, out of a film moment of 0.00750 N.

The minimum of (2) lies at $k_x=M/D=(1+\nu)k_0$. The cylinder of attempt A has more energy per area than this one, by

$$u_{\rm cyl}(k_0)-u_{\rm cyl}\big((1+\nu)k_0\big)=\tfrac12\nu^2Dk_0^2 .$$

## The faulty line

The faulty line is **A3**. An unchanged film force means an unchanged moment $M$, not an unchanged curvature.

In the linear spherical state the moment along $x$ is $D(k_x+\nu k_y)$ with $k_x=k_y=k_0$. The curvature along $y$ supplies the part $\nu Dk_0$. Once $k_y$ vanishes, this part is missing, and $k_x$ has to grow by the factor $1+\nu$ to balance the same $M$.

## Mended derivation

### Step 1: stretching energy

Let $N_{ij}$ be the total membrane force per length, film plus wafer. The wafer itself carries $N_{ij}-f\delta_{ij}$. In principal components, its stretching energy and the film's mid-plane work add up to

$$\frac{N_1^2+N_2^2-2\nu N_1N_2}{2Eh}-\frac{(1-\nu)f^2}{Eh}.$$

The last term is constant and drops out of the equilibrium conditions.

Derive $N_{ij}$ from an Airy function $\Phi$, with $N_{xx}=\Phi_{,yy}$, $N_{yy}=\Phi_{,xx}$ and $N_{xy}=-\Phi_{,xy}$. The uniform film force causes a uniform strain, which does not enter the compatibility condition. For Gaussian curvature $K=k_xk_y$ that condition is

$$\nabla^4\Phi=-EhK .$$

The free edge requires zero total traction at $r=R$, which is met by $\Phi=\Phi'=0$ there. The regular solution is

$$\Phi=-\frac{EhK}{64}(R^2-r^2)^2, \tag{4}$$

with the radial and hoop forces

$$N_r=\frac{EhK}{16}(R^2-r^2),\qquad N_\theta=\frac{EhK}{16}(R^2-3r^2).$$

Integrating the energy density over the disc and dividing by $\pi R^2$ gives

$$u_m=\frac{EhR^4}{384}\,(k_xk_y)^2. \tag{5}$$

### Step 2: total energy and equilibrium

Bending, film moment and stretching together give, apart from the constant,

$$u=\frac D2\left(k_x^2+k_y^2+2\nu k_xk_y\right)-M(k_x+k_y)+\frac c2(k_xk_y)^2,\qquad c=\frac{EhR^4}{192}. \tag{6}$$

Setting both derivatives to zero yields

$$D(k_x+\nu k_y)+c\,k_xk_y^2=M, \tag{7}$$

$$D(k_y+\nu k_x)+c\,k_x^2k_y=M. \tag{8}$$

### Step 3: product rule

Subtracting (8) from (7) gives

$$(k_x-k_y)\left[D(1-\nu)-c\,k_xk_y\right]=0 .$$

One solution is the spherical shape $k_x=k_y$. For unequal curvatures the bracket must vanish. Inserting $D$ and $c$,

$$\boxed{k_xk_y=\frac{D(1-\nu)}{c}=\frac{16h^2}{(1+\nu)R^4}} \tag{9}$$

The product is independent of the film force.

### Step 4: sum rule

By (9), the stretching term in (7) is $c\,k_xk_y^2=D(1-\nu)k_y$. Equation (7) becomes $D(k_x+k_y)=M$, and (1) turns this into

$$\boxed{k_x+k_y=(1+\nu)k_0} \tag{10}$$

### Step 5: bifurcation and stability

The two branches meet where $k_x=k_y=k_c$. Equations (9) and (10) then give

$$k_c=\frac{4h}{R^2\sqrt{1+\nu}},\qquad k_{0,c}=\frac{2k_c}{1+\nu}=\frac{8h}{R^2(1+\nu)^{3/2}}. \tag{11}$$

On the spherical branch with curvature $k$, the stiffness against opposite changes of the two curvatures is

$$u_{,xx}-u_{,xy}=D(1-\nu)-ck^2,$$

where the subscripts denote derivatives with respect to $k_x$ and $k_y$. It is negative for $k>k_c$. On this branch $M=D(1+\nu)k+ck^3$ rises with $k$, so $k>k_c$ corresponds to $k_0>k_{0,c}$. The sphere is then unstable.

On the branch with unequal curvatures, the Hessian determinant of (6) is

$$u_{,xx}u_{,yy}-u_{,xy}^2=Dc\,(k_x-k_y)^2>0 .$$

Since $u_{,xx}=D+ck_y^2$ is positive too, this branch is a minimum of the energy with respect to the two curvatures.

For the model wafer $k_{0,c}$ = 0.0960 m$^{-1}$. The load $k_0$ exceeds this threshold by a factor of 7.72, so rules (9) and (10) apply.

### Step 6: the two curvatures

The curvatures are the roots of $k^2-(1+\nu)k_0k+k_c^2=0$:

$$k_{x,y}=\frac{(1+\nu)k_0}{2}\pm\sqrt{\frac{(1+\nu)^2k_0^2}{4}-k_c^2}. \tag{12}$$

**Correct answer:** $k_x$ = 0.959 m$^{-1}$ and $k_y$ = 0.00405 m$^{-1}$.

As $k_0$ grows at fixed $h$, $R$ and $\nu$, the larger curvature approaches $(1+\nu)k_0$. The smaller one, $k_y=k_c^2/k_x$, tends to zero.

The stretching term in (8) does not vanish with $k_y$. By (9) it equals $D(1-\nu)k_x$. Together with the bending terms $D(k_y+\nu k_x)$ it balances $M$ in the $y$ direction, even as the shape approaches a cylinder.

## Size of the error

The rise of the edge above the centre along $x$ is $k_xR^2/2$. The two answers compare as follows.

| Quantity | Attempt A (wrong) | Correct |
|---|---:|---:|
| $k_x$ in m$^{-1}$ | 0.741 | 0.959 |
| $k_y$ in m$^{-1}$ | 0 | 0.00405 |
| Edge rise along $x$ in mm | 2.08 | 2.70 |

Attempt A puts the larger curvature, and with it the edge rise, too low by 22.8 %. In the cylindrical limit the relative shortfall becomes

$$1-\frac{1}{1+\nu}=\frac{\nu}{1+\nu},$$

which is 23.1 % for the assumed Poisson ratio.

The same slip has the opposite effect when the film stress is inferred from the curvature. Equations (1) and (10) give the correct relation

$$\sigma_f=\frac{Eh^2(k_x+k_y)}{6(1-\nu^2)h_f}. \tag{13}$$

Inserting the correct $k_x$ into (1) as though it were $k_0$ yields 64.7 MPa instead of the assumed 50 MPa. The inferred stress is too high by 29.5 %.

These numbers belong to the isotropic model wafer with the assumed elastic constants and film data.